# Choosing the Strain Step for an Elastic Constant from Noisy Calculations: test program

```python
"""
Result under test: best strain step h for a central-difference elastic constant.
  from energies: h = (12 sqrt(6) s_u / |u4|)^(1/4), least rms error ~ s_u^(1/2)
  from stresses: h = (3 s_sigma / |u4|)^(1/3),      least rms error ~ s_sigma^(2/3)
Symbols: e = axial strain along [100] with lateral lengths fixed,
  u(e) = energy per reference volume (GPa), sigma = du/de = axial Cauchy stress,
  u3, u4, u6 = derivatives of u at e = 0, C11 = second derivative,
  s_u, s_sigma = standard deviations of independent energy-density/stress noise.
Smooth reference curve: silicon with the Stillinger-Weber potential (empirical).
"""
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants
from scipy.optimize import minimize_scalar

# Stillinger-Weber parameters for silicon (energy in eV, length in angstrom)
EPS, SIG = 2.1683, 2.0951
A, B, CUT, LAM, GAM = 7.049556277, 0.6022245584, 1.80, 21.0, 1.20
GPA = constants.e / 1e-30 / 1e9            # one eV per cubic angstrom in GPa
bond = 2 ** (1 / 6) * SIG
a_lat = 4 * bond / math.sqrt(3)
v_atom = a_lat ** 3 / 8

# Closed form: four equal bonds, two kinds of bond angle
e = sp.Symbol("e")
x2 = (1 + e) ** 2
rho = sp.Float(2 ** (1 / 6)) * sp.sqrt((x2 + 2) / 3)
pair = A * (B * rho ** -4 - 1) * sp.exp(1 / (rho - CUT))
angle = (LAM * sp.exp(2 * GAM / (rho - CUT))
         * sp.Rational(16, 3) * ((x2 - 1) / (x2 + 2)) ** 2)
u_expr = (2 * pair + angle) * (EPS / v_atom * GPA)
u = sp.lambdify(e, u_expr, "numpy")
sigma = sp.lambdify(e, sp.diff(u_expr, e), "numpy")
mp.mp.dps = 40
coef = mp.taylor(sp.lambdify(e, u_expr, "mpmath"), 0, 6)
u1, C11, u3, u4, u6 = [float(coef[k]) * math.factorial(k) for k in (1, 2, 3, 4, 6)]

# Explicit lattice sum for any deformation F and sublattice shift
prim = a_lat / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
cells = np.array([[i, j, k] for i in range(-3, 4)
                  for j in range(-3, 4) for k in range(-3, 4)]) @ prim


def lattice_u(F, shift=(0, 0, 0)):
    basis = [np.zeros(3), F @ (np.ones(3) * a_lat / 4) + np.array(shift)]
    points = np.vstack([cells @ F.T + b for b in basis])
    total = 0.0
    for centre in basis:
        d = points - centre
        r = np.linalg.norm(d, axis=1)
        near = (r > 1e-6) & (r / SIG < CUT - 1e-9)
        d, r = d[near], r[near]
        q = r / SIG
        total += 0.5 * np.sum(A * (B * q ** -4 - 1) * np.exp(1 / (q - CUT)))
        n = d / r[:, None]
        g = np.exp(GAM / (q - CUT))
        three = LAM * np.outer(g, g) * (n @ n.T + 1 / 3) ** 2
        total += np.sum(np.triu(three, 1))
    return total * EPS / (2 * v_atom) * GPA


def axial(s):
    return np.diag([1 + s, 1.0, 1.0])


for s in (-0.04, -0.02, 0.0, 0.02, 0.04):
    assert abs(lattice_u(axial(s)) - u(s)) < 1e-9
assert abs(u1) < 1e-5                      # reference is free of axial stress

# Cauchy stress from its definition: incremental strain, current volume
d = 1e-4
for s in (-0.03, 0.03):
    up = lattice_u(np.diag([1 + d, 1, 1]) @ axial(s))
    dn = lattice_u(np.diag([1 - d, 1, 1]) @ axial(s))
    cauchy = (up - dn) / (2 * d) / np.linalg.det(axial(s))
    assert abs(cauchy - sigma(s)) < 1e-4


def sublattice_slopes(F):
    t = 1e-3
    return np.array([(lattice_u(F, t * v) - lattice_u(F, -t * v)) / (2 * t)
                     for v in np.eye(3)])


shear = np.eye(3)
shear[0, 1] = shear[1, 0] = 0.01
slope_axial = np.max(np.abs(sublattice_slopes(axial(0.02))))
slope_shear = np.max(np.abs(sublattice_slopes(shear)))
assert slope_axial < 1e-8 and slope_shear > 1e-2


# Central differences and their truncation errors
def c_energy(h):
    return (u(h) - 2 * u(0.0) + u(-h)) / h ** 2


def c_stress(h):
    return (sigma(h) - sigma(-h)) / (2 * h)


h = 0.02
assert abs(c_energy(h) - C11 - u4 * h**2 / 12 - u6 * h**4 / 360) < 1e-4
assert abs(c_stress(h) - C11 - u4 * h**2 / 6 - u6 * h**4 / 120) < 1e-4

# Random-noise trials; each draw is paired with its negative
rng = np.random.default_rng(7)
half = rng.standard_normal((20000, 3))
z = np.vstack([half, -half])
mix_energy = z[:, 0] - 2 * z[:, 1] + z[:, 2]
mix_stress = z[:, 0] - z[:, 2]


def rms_energy(h, s):
    return np.sqrt(np.mean((c_energy(h) - C11 + s * mix_energy / h**2) ** 2))


def rms_stress(h, s):
    return np.sqrt(np.mean((c_stress(h) - C11 + s * mix_stress / (2*h)) ** 2))


def best(rms, s):
    r = minimize_scalar(lambda y: math.log(rms(math.exp(y), s)),
                        bounds=(math.log(3e-4), math.log(0.04)),
                        method="bounded", options={"xatol": 1e-6})
    return math.exp(r.x), math.exp(r.fun)


def step_energy(s, fourth=u4):
    return (12 * math.sqrt(6) * s / np.abs(fourth)) ** 0.25


def step_stress(s):
    return (3 * s / abs(u4)) ** (1 / 3)


noise_ev = 1e-7                            # eV per atom, chosen
s_u = noise_ev / v_atom * GPA
s_sigma = 1e-3                             # GPa, chosen
hE, hS = step_energy(s_u), step_stress(s_sigma)
errE = math.sqrt(2) * abs(u4) * hE**2 / 12
errS = math.sqrt(3) * abs(u4) * hS**2 / 6
hE_num, errE_num = best(rms_energy, s_u)
hS_num, errS_num = best(rms_stress, s_sigma)
for formula, trial in ((hE, hE_num), (hS, hS_num),
                       (errE, errE_num), (errS, errS_num)):
    assert abs(trial / formula - 1) < 0.03   # sampling plus next Taylor term

# Exponents of best step and least error over three decades of noise
factors = np.logspace(-3, 0, 7)


def exponents(rms, s):
    res = np.array([best(rms, s * f) for f in factors])
    return [np.polyfit(np.log(factors), np.log(res[:, i]), 1)[0] for i in (0, 1)]


pE, qE = exponents(rms_energy, s_u)
pS, qS = exponents(rms_stress, s_sigma)
for found, law in ((pE, 1/4), (qE, 1/2), (pS, 1/3), (qS, 2/3)):
    assert abs(found - law) < 0.006

# Penalty for a step wrong by a factor k
penalty = {}
for k in (0.5, 2.0):
    pe = rms_energy(k * hE, s_u) / errE_num
    ps = rms_stress(k * hS, s_sigma) / errS_num
    assert abs(pe / math.sqrt((k**4 + k**-4) / 2) - 1) < 0.04
    assert abs(ps / math.sqrt((k**4 + 2 * k**-2) / 3) - 1) < 0.04
    penalty[k] = (pe, ps)

# Stress noise at which both routes have the same least error
s_even = abs(u4) / 3 * (6 * errE / (math.sqrt(3) * abs(u4))) ** 1.5
assert abs(best(rms_stress, s_even)[1] / errE_num - 1) < 0.03

# Pilot estimate of u4 from noisy energies at 0, +-H, +-2H, then a fresh run
H = 0.02
w = s_u * rng.standard_normal((40000, 5))
pilot1 = c_energy(H) + (w[:, 1] + w[:, 2] - 2 * w[:, 0]) / H**2
pilot2 = c_energy(2*H) + (w[:, 3] + w[:, 4] - 2 * w[:, 0]) / (4 * H**2)
u4_pilot = 4 * (pilot2 - pilot1) / H**2
h_pilot = step_energy(s_u, u4_pilot)
err_pilot = np.sqrt(np.mean((c_energy(h_pilot) - C11
                             + s_u * mix_energy / h_pilot**2) ** 2))
assert abs(np.mean(u4_pilot) / u4 - 1) < 0.1
assert err_pilot < 1.05 * errE_num

# Variational energy error is second order, Hellmann-Feynman error first order
M0, M1 = rng.standard_normal((2, 6, 6))
H0, H1 = np.diag(np.arange(6.0)) + 0.1 * (M0 + M0.T), M1 + M1.T
vals, vecs = np.linalg.eigh(H0)
v = vecs[:, 0]
wrong = H1 @ v - v * (v @ H1 @ v)
wrong /= np.linalg.norm(wrong)
dev = []
for size in (1e-3, 1e-4):
    t = v + size * wrong
    t /= np.linalg.norm(t)
    dev.append((t @ H0 @ t - vals[0], t @ H1 @ t - v @ H1 @ v))
ratio_energy, ratio_force = dev[0][0] / dev[1][0], dev[0][1] / dev[1][1]
assert abs(ratio_energy / 100 - 1) < 0.05 and abs(ratio_force / 10 - 1) < 0.05

# One-sided stress difference
one_sided = (sigma(hS) - sigma(0.0)) / hS - C11
assert abs(one_sided / (u3 * hS / 2) - 1) < 0.05

# Effects left out of the noise model
next_E = u6 * hE**2 / (30 * u4)
next_S = u6 * hS**2 / (20 * u4)
g, d = 1.01, 1e-3
C_stretched = (lattice_u(g * axial(d)) - 2 * lattice_u(g * axial(0))
               + lattice_u(g * axial(-d))) / d**2 / g**3
soft_rate, warming = 7e-5, 100.0           # rough fractional softening per K; K
softening = soft_rate * warming * C11

print(f"lattice constant: {a_lat:.4f} angstrom")
print(f"volume per atom: {v_atom:.3f} angstrom^3")
print(f"C11 of the model: {C11:.3f} GPa")
print(f"third derivative u3: {u3:.1f} GPa")
print(f"fourth derivative u4: {u4:.1f} GPa")
print(f"sixth derivative u6: {u6:.0f} GPa")
print(f"sublattice slope, axial strain 0.02: {slope_axial:.1e} GPa/angstrom")
print(f"sublattice slope, shear F12=F21=0.01: {slope_shear:.3f} GPa/angstrom")
print(f"energy noise (input): {noise_ev:.1e} eV/atom")
print(f"energy-density noise s_u: {s_u:.3e} GPa")
print(f"stress noise s_sigma (input): {s_sigma:.1e} GPa")
print(f"best step, energies, formula: {100*hE:.3f} % strain")
print(f"best step, energies, trials: {100*hE_num:.3f} % strain")
print(f"best step, stresses, formula: {100*hS:.3f} % strain")
print(f"best step, stresses, trials: {100*hS_num:.3f} % strain")
print(f"least rms error, energies, formula: {errE:.5f} GPa")
print(f"least rms error, energies, trials: {errE_num:.5f} GPa")
print(f"least rms error, stresses, formula: {errS:.5f} GPa")
print(f"least rms error, stresses, trials: {errS_num:.5f} GPa")
print(f"bias at best step, energies: {u4*hE**2/12:.5f} GPa")
print(f"noise at best step, energies: {math.sqrt(6)*s_u/hE**2:.5f} GPa")
print(f"bias at best step, stresses: {u4*hS**2/6:.5f} GPa")
print(f"noise at best step, stresses: {s_sigma/(math.sqrt(2)*hS):.5f} GPa")
print(f"rms error at 0.1 % strain, energies: {rms_energy(1e-3, s_u):.3f} GPa")
print(f"rms error at 0.1 % strain, stresses: {rms_stress(1e-3, s_sigma):.3f} GPa")
print(f"step exponent, energies: {pE:.4f}")
print(f"error exponent, energies: {qE:.4f}")
print(f"step exponent, stresses: {pS:.4f}")
print(f"error exponent, stresses: {qS:.4f}")
for k, (pe, ps) in penalty.items():
    print(f"error factor at {k} x best step: energies {pe:.3f}, stresses {ps:.3f}")
print(f"break-even stress noise: {s_even:.3e} GPa")
print(f"pilot step H (input): {100*H:.1f} % strain")
print(f"pilot u4, mean: {np.mean(u4_pilot):.1f} GPa")
print(f"pilot u4, standard deviation: {np.std(u4_pilot):.1f} GPa")
print(f"pilot-chosen step, mean: {100*np.mean(h_pilot):.3f} % strain")
print(f"pilot-chosen step, std deviation: {100*np.std(h_pilot):.3f} % strain")
print(f"rms error with pilot-chosen step: {err_pilot:.5f} GPa")
print(f"energy-error ratio, tenfold state error: {ratio_energy:.2f}")
print(f"force-error ratio, tenfold state error: {ratio_force:.2f}")
print(f"one-sided stress difference, bias at best central-difference step: {one_sided:.3f} GPa")
print(f"next Taylor term / leading bias, energies: {100*next_E:.3f} %")
print(f"next Taylor term / leading bias, stresses: {100*next_S:.3f} %")
print(f"slope dsigma/de, lattice 1 % too large: {C_stretched:.2f} GPa")
print(f"change in slope, cell held stretched by 1 %: {C_stretched - C11:.2f} GPa")
print(f"rough softening rate (input): {soft_rate:.0e} per K")
print(f"rough softening for {warming:.0f} K warming: {softening:.1f} GPa")
print("checks complete")
```

Running it gives:

```
lattice constant: 5.4309 angstrom
volume per atom: 20.023 angstrom^3
C11 of the model: 151.424 GPa
third derivative u3: -335.9 GPa
fourth derivative u4: -254.9 GPa
sixth derivative u6: -28469 GPa
sublattice slope, axial strain 0.02: 0.0e+00 GPa/angstrom
sublattice slope, shear F12=F21=0.01: 1.249 GPa/angstrom
energy noise (input): 1.0e-07 eV/atom
energy-density noise s_u: 8.002e-07 GPa
stress noise s_sigma (input): 1.0e-03 GPa
best step, energies, formula: 1.743 % strain
best step, energies, trials: 1.740 % strain
best step, stresses, formula: 2.275 % strain
best step, stresses, trials: 2.268 % strain
least rms error, energies, formula: 0.00912 GPa
least rms error, energies, trials: 0.00911 GPa
least rms error, stresses, formula: 0.03807 GPa
least rms error, stresses, trials: 0.03800 GPa
bias at best step, energies: -0.00645 GPa
noise at best step, energies: 0.00645 GPa
bias at best step, stresses: -0.02198 GPa
noise at best step, stresses: 0.03108 GPa
rms error at 0.1 % strain, energies: 1.952 GPa
rms error at 0.1 % strain, stresses: 0.704 GPa
step exponent, energies: 0.2499
error exponent, energies: 0.5001
step exponent, stresses: 0.3332
error exponent, stresses: 0.6668
error factor at 0.5 x best step: energies 2.827, stresses 1.636
error factor at 2.0 x best step: energies 2.851, stresses 2.375
break-even stress noise: 1.173e-04 GPa
pilot step H (input): 2.0 % strain
pilot u4, mean: -256.5 GPa
pilot u4, standard deviation: 41.7 GPa
pilot-chosen step, mean: 1.748 % strain
pilot-chosen step, std deviation: 0.074 % strain
rms error with pilot-chosen step: 0.00917 GPa
energy-error ratio, tenfold state error: 100.00
force-error ratio, tenfold state error: 10.00
one-sided stress difference, bias at best central-difference step: -3.839 GPa
next Taylor term / leading bias, energies: 0.113 %
next Taylor term / leading bias, stresses: 0.289 %
slope dsigma/de, lattice 1 % too large: 142.45 GPa
change in slope, cell held stretched by 1 %: -8.98 GPa
rough softening rate (input): 7e-05 per K
rough softening for 100 K warming: 1.1 GPa
checks complete
```
